# Fine structure of a 3-Sigma rotor and the O₂ microwave lines: a numerical check

```python
"""Fine structure of a rigid 3-Sigma rotor, applied to O2.

H = B N^2 + gamma N.S + 2 lambda [(n.S)^2 - S^2/3],  S = 1
n: unit vector on the molecular axis; N: rotation; J = N + S.
Result under test, with b = B - gamma/2 and
R_J = sqrt((2J+1)^2 b^2 - 2 lambda b + lambda^2), R_0 = b - lambda (signed):
  nu_plus(N)  = E(J=N) - E(J=N+1) = lambda + gamma/2 - (2N+3)B + R_{N+1}
  nu_minus(N) = E(J=N) - E(J=N-1) = lambda + gamma/2 + (2N-1)B - R_{N-1}
The independent road is diagonalization in spherical harmonics times spin
states, the axis operators being obtained by quadrature on the sphere.
B, gamma, lambda are in GHz; the O2 inputs are rounded empirical constants.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy.special import lpmv
from scipy.constants import physical_constants, fine_structure

HZ_TO_HARTREE = physical_constants["hertz-hartree relationship"][0]
O2 = (43.1, -0.25, 59.5)           # B, gamma, lambda in GHz
OTHER = (1.0, 0.3, -2.7)           # second set, used only for testing
L_MAX, J_MAX = 17, 16              # all J up to J_MAX have complete blocks


# ---------- closed formulas under test ----------
def root(J, B, g, lam):
    b = B - g / 2
    if J == 0:
        return b - lam
    return sqrt((2 * J + 1)**2 * b**2 - 2 * lam * b + lam**2)


def energy_formula(N, J, B, g, lam):
    if N == J:
        return B * J * (J + 1) + 2 * lam / 3 - g
    sign = 1 if N == J + 1 else -1
    centre = B * (J * J + J + 1) - 1.5 * g - lam / 3
    return centre + sign * root(J, B, g, lam)


def nu_plus(N, B, g, lam):
    return lam + g / 2 - (2 * N + 3) * B + root(N + 1, B, g, lam)


def nu_minus(N, B, g, lam):
    return lam + g / 2 + (2 * N - 1) * B - root(N - 1, B, g, lam)


# ---------- dipolar interaction of two electron spins ----------
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]
s1 = [np.kron(p / 2, np.eye(2)) for p in pauli]
s2 = [np.kron(np.eye(2), p / 2) for p in pauli]
total = [a + c for a, c in zip(s1, s2)]
total_sq = sum(t @ t for t in total)
triplet = total_sq / 2             # projector on S = 1


def lambda_dipolar(rho, z):
    r2 = rho**2 + z**2
    return 3 / 8 * fine_structure**2 * (r2 - 3 * z**2) / r2**2.5


for rho, z in [(1.1, 0.6), (0.5, 1.7), (2.0, 0.0)]:
    average = np.zeros((4, 4), complex)
    for angle in 2 * pi * np.arange(8) / 8:
        r = np.array([rho * np.cos(angle), rho * np.sin(angle), z])
        d = np.linalg.norm(r)
        dot = sum(a @ c for a, c in zip(s1, s2))
        along1 = sum(x * a for x, a in zip(r, s1))
        along2 = sum(x * a for x, a in zip(r, s2))
        average += fine_structure**2 * (
            dot / d**3 - 3 * along1 @ along2 / d**5) / 8
    effective = 2 * lambda_dipolar(rho, z) * (
        total[2] @ total[2] - total_sq / 3)
    difference = triplet @ (average - effective) @ triplet
    assert np.max(abs(difference)) < 1e-16 + 1e-10 * np.max(abs(effective))

# ---------- operators in the basis Y_lm times spin state, odd l ----------
lm = [(l, m) for l in range(1, L_MAX + 1, 2) for m in range(-l, l + 1)]
nodes, weights = np.polynomial.legendre.leggauss(20)
cos_t = np.repeat(nodes, 40)
phi = np.tile(2 * pi * np.arange(40) / 40, 20)
area = np.repeat(weights, 40) * 2 * pi / 40


def harmonic(l, m):
    k = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, cos_t) * np.exp(1j * k * phi)
    return y if m >= 0 else (-1)**k * y.conj()


Y = np.array([harmonic(l, m) for l, m in lm]).T
assert np.allclose(Y.conj().T @ (area[:, None] * Y), np.eye(len(lm)),
                   atol=1e-10)
sin_t = np.sqrt(1 - cos_t**2)
axis = [sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t]


def ladder_up(states):
    up = np.zeros((len(states), len(states)))
    place = {s: i for i, s in enumerate(states)}
    for (l, m), i in place.items():
        if m < l:
            up[place[(l, m + 1)], i] = sqrt(l * (l + 1) - m * (m + 1))
    return up


spin_states = [(1, 1), (1, 0), (1, -1)]
Lp, Sp = ladder_up(lm), ladder_up(spin_states)
Lz, Sz = np.diag([m for l, m in lm]), np.diag([1.0, 0.0, -1.0])
S = [(Sp + Sp.T) / 2, (Sp - Sp.T) / 2j, Sz]
NS_full = np.kron(Lz, Sz) + (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp)) / 2
axial_full = np.zeros(NS_full.shape, complex)
for i in range(3):
    for j in range(3):
        orbital = Y.conj().T @ ((area * axis[i] * axis[j])[:, None] * Y)
        axial_full += np.kron(orbital, S[i] @ S[j])

labels = [(l, m + ms) for l, m in lm for _, ms in spin_states]
keep = [i for i, (l, M) in enumerate(labels) if M == 0]
sector = np.ix_(keep, keep)        # M_J = 0 contains every J once per N
l_of = np.array([labels[i][0] for i in keep])
NS, axial = NS_full[sector], axial_full[sector]
Sz_sector = np.kron(np.eye(len(lm)), Sz)[sector]
N_sq = np.diag(l_of * (l_of + 1.0))
one = np.eye(len(keep))
J_values, J_vectors = np.linalg.eigh(N_sq + 2 * one + 2 * NS)
J_of = np.rint((np.sqrt(1 + 4 * abs(J_values)) - 1) / 2).astype(int)
assert np.allclose(J_values, J_of * (J_of + 1), atol=1e-8)


def solve(B, g, lam, mixing=True):
    """Energies and states, keyed by (N, J), from diagonalization."""
    axial_used = axial if mixing else axial * (l_of[:, None] == l_of)
    H = B * N_sq + g * NS + 2 * lam * (axial_used - 2 * one / 3)
    result = {}
    for J in range(J_MAX + 1):
        V = J_vectors[:, J_of == J]
        E, C = np.linalg.eigh(V.conj().T @ H @ V)
        N_list = [J] if J % 2 else [N for N in (J - 1, J + 1) if N > 0]
        assert len(E) == len(N_list)
        for k, N in enumerate(N_list):
            result[(N, J)] = (E[k], V @ C[:, k])
    return result


mixed, unmixed = solve(*O2), solve(*O2, mixing=False)
for parameters, levels in [(O2, mixed), (OTHER, solve(*OTHER))]:
    for (N, J), (E, _) in levels.items():
        assert abs(E - energy_formula(N, J, *parameters)) < 1e-7

# longitudinal weights and coupling strength, from the quadrature operator
for (N, J), (_, v) in unmixed.items():
    weight = (v.conj() @ (one - axial) @ v).real
    expected = 0 if N == J else (J if N == J - 1 else J + 1) / (2 * J + 1)
    assert abs(weight - expected) < 1e-9
    if N == J - 1:
        coupling = abs(v.conj() @ axial @ unmixed[(N + 2, J)][1])
        assert abs(coupling - sqrt(J * (J + 1)) / (2 * J + 1)) < 1e-9

# ---------- lines, with and without mixing ----------
B, g, lam = O2
b = B - g / 2
table = []
for N in range(1, 16, 2):
    row = [N]
    for levels in (mixed, unmixed):
        row += [levels[(N, N)][0] - levels[(N, N + 1)][0],
                levels[(N, N)][0] - levels[(N, N - 1)][0]]
    assert abs(row[1] - nu_plus(N, *O2)) < 1e-7
    assert abs(row[2] - nu_minus(N, *O2)) < 1e-7
    first_plus = 2 * lam * (N + 1) / (2 * N + 3) - g * (N + 1)
    first_minus = 2 * lam * N / (2 * N - 1) + g * N
    assert abs(row[3] - first_plus) < 1e-7
    assert abs(row[4] - first_minus) < 1e-7
    table.append(row)
single_line = table[0][2]
assert abs(single_line - (2 * lam + g)) < 1e-7
assert abs(single_line - table[0][4]) < 1e-7      # mixing plays no part
band = [r[1] for r in table] + [r[2] for r in table[1:]]
assert 50 < min(band) and max(band) < 70


# ---------- large-N forms: the error must fall as the cube ----------
def large_plus(N):
    return lam - g * (N + 1) - lam * (2 * b - lam) / (2 * b * (2 * N + 3))


def large_minus(N):
    return lam + g * N + lam * (2 * b - lam) / (2 * b * (2 * N - 1))


for exact, approximate, N1, N2 in [(nu_plus, large_plus, 19, 60),
                                   (nu_minus, large_minus, 21, 62)]:
    ratio = ((exact(N1, *O2) - approximate(N1))
             / (exact(N2, *O2) - approximate(N2)))
    assert abs(ratio / 27 - 1) < 0.02


# ---------- magnetic dipole selection and state mixing ----------
def dipole(levels, first, second):
    return abs(levels[first][1].conj() @ Sz_sector @ levels[second][1])


assert dipole(mixed, (1, 1), (1, 0)) > 0.1
assert dipole(mixed, (1, 1), (1, 2)) > 0.1
assert dipole(mixed, (1, 2), (1, 0)) < 1e-9       # J changes by two
assert dipole(unmixed, (1, 1), (3, 2)) < 1e-9     # N changes by two
opened = dipole(mixed, (1, 1), (3, 2))
allowed = dipole(mixed, (1, 1), (1, 2))
assert opened > 0.01
admixture = np.sum(abs(mixed[(1, 2)][1][l_of == 3])**2)
half_gap = 5 * b - lam / 5
assert abs(admixture - (1 - half_gap / root(2, *O2)) / 2) < 1e-9

# ---------- effect of rounding the three input constants ----------
half_units = (0.05, 0.005, 0.05)


def rounding_bound(line, N):
    bound = 0.0
    for k, step in enumerate(half_units):
        shifted = list(O2)
        shifted[k] += step
        bound += abs(line(N, *shifted) - line(N, *O2))
    return bound


false_line = lam + g / 2 + B - abs(b - lam)
assert abs(false_line - single_line) > 10

# ---------- printed numbers ----------
print("Inputs: rounded empirical O2 constants")
print(f"B = {B:.1f} GHz, gamma = {g:.2f} GHz, lambda = {lam:.1f} GHz")
print(f"b = B - gamma/2 = {b:.3f} GHz")
print("Levels of the N = 1 triplet")
for J in (0, 1, 2):
    print(f"  E(N=1, J={J}) = {mixed[(1, J)][0]:.3f} GHz")
print(f"R_0 (signed) = {root(0, *O2):.3f} GHz")
print(f"R_2 = {root(2, *O2):.3f} GHz")
print(f"J=2 block: half gap = {half_gap:.3f} GHz")
print(f"J=2 block: coupling = {2 * lam * sqrt(6) / 5:.3f} GHz")
print(f"N=3 weight in level (N=1, J=2) = {100 * admixture:.2f} percent")
print("Lines in GHz: with mixing, then without mixing")
print("  N   nu_plus  nu_minus | nu_plus  nu_minus")
for N, p, m, p0, m0 in table:
    print(f" {N:2d}  {p:8.3f} {m:8.3f} | {p0:8.3f} {m0:8.3f}")
print(f"Listed band without nu_minus(1): {min(band):.3f} to {max(band):.3f} GHz")
print(f"nu_minus(1) = 2 lambda + gamma = {single_line:.3f} GHz")
print(f"nu_minus(1) = {single_line * 1e9 * HZ_TO_HARTREE:.5e} hartree")
print(f"nu_minus(1) from false positive root = {false_line:.3f} GHz")
print(f"Large-N form: nu_plus(15) = {large_plus(15):.4f} GHz")
print(f"Large-N form: nu_minus(15) = {large_minus(15):.4f} GHz")
print("Largest line shift from rounding of the inputs")
print(f"  nu_minus(1): {rounding_bound(nu_minus, 1):.3f} GHz")
print(f"  nu_plus(1): {rounding_bound(nu_plus, 1):.3f} GHz")
print(f"  nu_plus(15): {rounding_bound(nu_plus, 15):.3f} GHz")
print("Dipole element of S_z at M=0, from (N=1, J=1)")
print(f"  to (N=1, J=2): {allowed:.4f} (units of hbar)")
print(f"  to (N=3, J=2): {opened:.4f} (units of hbar)")
gap_31 = mixed[(3, 2)][0] - mixed[(1, 1)][0]
print(f"  frequency of the N=1 to N=3 line: {gap_31:.2f} GHz")
scale = lambda_dipolar(2.0, 0.0) / HZ_TO_HARTREE / 1e9
print("Dipolar lambda, spins 2 bohr apart across axis, averaged around it:")
print(f"  {scale:.2f} GHz")
print("all assertions hold")
```

Output:

```
Inputs: rounded empirical O2 constants
B = 43.1 GHz, gamma = -0.25 GHz, lambda = 59.5 GHz
b = B - gamma/2 = 43.225 GHz
Levels of the N = 1 triplet
  E(N=1, J=0) = 7.367 GHz
  E(N=1, J=1) = 126.117 GHz
  E(N=1, J=2) = 69.859 GHz
R_0 (signed) = -16.275 GHz
R_2 = 212.383 GHz
J=2 block: half gap = 204.225 GHz
J=2 block: coupling = 58.298 GHz
N=3 weight in level (N=1, J=2) = 1.92 percent
Lines in GHz: with mixing, then without mixing
  N   nu_plus  nu_minus | nu_plus  nu_minus
  1    56.258  118.750 |   48.100  118.750
  3    58.434   62.492 |   53.889   70.650
  5    59.571   60.316 |   56.423   64.861
  7    60.408   59.179 |   58.000   62.327
  9    61.116   58.342 |   59.167   60.750
 11    61.758   57.634 |   60.120   59.583
 13    62.360   56.992 |   60.948   58.630
 15    62.938   56.390 |   61.697   57.802
Listed band without nu_minus(1): 56.258 to 62.938 GHz
nu_minus(1) = 2 lambda + gamma = 118.750 GHz
nu_minus(1) = 1.80480e-05 hartree
nu_minus(1) from false positive root = 86.200 GHz
Large-N form: nu_plus(15) = 62.9379 GHz
Large-N form: nu_minus(15) = 56.3896 GHz
Largest line shift from rounding of the inputs
  nu_minus(1): 0.105 GHz
  nu_plus(1): 0.073 GHz
  nu_plus(15): 0.132 GHz
Dipole element of S_z at M=0, from (N=1, J=1)
  to (N=1, J=2): 0.5718 (units of hbar)
  to (N=3, J=2): 0.0800 (units of hbar)
  frequency of the N=1 to N=3 line: 368.51 GHz
Dipolar lambda, spins 2 bohr apart across axis, averaged around it:
  16.42 GHz
all assertions hold
```
